# Overlap, Exchange and Promotion in First- and Third-Row Metal–Ligand Bonds

Anyone computing the bond energies of a tungsten precursor must decide whether the cheaper chromium analogue may stand in for it, and which electronic state of the separated metal the bond energy should refer to. What makes a third-row bond differ in strength from its first-row analogue bears on both choices. A solvable model with computed atomic orbitals gives two reasons: a 5d orbital overlaps the ligand more than a 3d orbital does, and pairing one of its electrons costs less exchange energy. A calculation on CrH⁺ and WH⁺ then shows a third contribution, promotion energy, which makes up most of the difference between the two bond energies when these are divided using frozen orbitals, and about half when the fragment orbitals are allowed to relax.

## The model

Take a metal centre with $n$ singly occupied d orbitals, all spins parallel. One of them, $d$, points at a ligand orbital $h$ that holds one electron. The other $N=n-1$ electrons are spectators with total spin $S_0=N/2$. The bond energy $D$ is the energy of the separated fragments minus that of the molecule, so it is positive for a bound molecule. Zero-point energy is left out.

Two electrons in different orbitals have exchange energy $-K$ as a triplet and $+K$ as a singlet. Since $\mathbf s_i\cdot\mathbf s_j$ is $1/4$ in the triplet and $-3/4$ in the singlet, the operator $-K(\tfrac12+2\mathbf s_i\cdot\mathbf s_j)$ gives both values. Using one mean $K$ for all pairs and summing over the spectators gives

$$
H=t\sum_\sigma(d_\sigma^\dagger h_\sigma+h_\sigma^\dagger d_\sigma)+U(n_{d\uparrow}n_{d\downarrow}+n_{h\uparrow}n_{h\downarrow})-K\left(\tfrac N2 n_d+2\mathbf S_0\cdot\mathbf s_d\right)+NK .
$$

Here $t$ is the hopping energy, $U$ the cost of an ionic form, and $n_d$ the number of electrons in $d$. The constant $NK$ sets the zero at the free fragments: there $n_d=1$ and $\mathbf S_0\cdot\mathbf s_d=N/4$, so the exchange term is $-NK$. Pauli repulsion and the metal s orbital are absent.

## How overlap enters

Hopping is defined between orthogonal orbitals, whereas atomic orbitals overlap. Let the atomic orbitals have energies $\alpha_M,\alpha_L$, coupling $\beta$ and overlap $S$. With $\bar\alpha=(\alpha_M+\alpha_L)/2$, $\delta=(\alpha_M-\alpha_L)/2$ and Pauli matrices $\sigma_x,\sigma_z$, the energy matrix is $\bar\alpha+\delta\sigma_z+\beta\sigma_x$ and the overlap matrix is $1+S\sigma_x$.

Symmetric orthogonalization multiplies the energy matrix on both sides by $(1+S\sigma_x)^{-1/2}=a+b\sigma_x$, where $a\pm b=(1\pm S)^{-1/2}$. Hence

$$
a^2+b^2=\frac12\left(\frac1{1+S}+\frac1{1-S}\right)=\frac1{1-S^2},\qquad
2ab=\frac12\left(\frac1{1+S}-\frac1{1-S}\right)=\frac{-S}{1-S^2}.
$$

Because $\sigma_x\sigma_z=-\sigma_z\sigma_x$, the $\delta$ term becomes $(a^2-b^2)\delta\sigma_z$ and stays diagonal. The off-diagonal element is $\beta(a^2+b^2)+2ab\,\bar\alpha$, so

$$
t=\frac{\beta-S\bar\alpha}{1-S^2}.
$$

If $\beta$ is taken proportional to overlap, $\beta=kS\bar\alpha$, then $t=(k-1)S\bar\alpha/(1-S^2)$ and $|t|$ grows with $|S|$ at fixed $\bar\alpha$ and $k\neq1$. That proportionality is an approximation, so $t$ is computed separately below.

## The bond without exchange

Set $K=0$. The covalent singlet is $|c\rangle=(|d_\uparrow h_\downarrow\rangle-|d_\downarrow h_\uparrow\rangle)/\sqrt2$. Hopping takes each of its two terms to $|d^2\rangle$ with amplitude $t/\sqrt2$, and with suitable phases these add to $\sqrt2\,t$. The same holds for $|h^2\rangle$. The symmetric ionic state $(|d^2\rangle+|h^2\rangle)/\sqrt2$ therefore couples to $|c\rangle$ by $2t$. Its energy is $U$ and that of $|c\rangle$ is zero, so $E(E-U)=4t^2$. The lower root gives the bond energy

$$
B=-E=\tfrac12\left[\sqrt{U^2+16t^2}-U\right].
$$

For $|t|\ll U$ this is $4t^2/U$. For $U\to0$ it is $2|t|$, the result for two electrons in a bonding orbital.

## What pairing costs

Keep the state just found and switch on $K$. In the covalent part the pair is a singlet, so the mean of $\mathbf S_0\cdot\mathbf s_d$ vanishes and the exchange term is $-NK/2$. That is a loss of $NK/2$ from the free-atom value $-NK$. In $|d^2\rangle$ each spectator still has one electron of its own spin in $d$, and nothing is lost. In $|h^2\rangle$ the $d$ orbital is empty, and $NK$ is lost. The two ionic forms have equal weights, so their mean loss is also $NK/2$. Exchange conserves $n_d$ and adds no cross terms between these forms. The energy of this trial state is $-B+NK/2$, and the variational principle gives

$$
D\ge B-\frac{(n-1)K}{2}.
$$

For fixed $t\neq0$, the right-hand side is also $D$ to first order in $K$.

The spins can recover part of the loss. The pair can become a triplet that couples with the spectators to the same total spin $S_0$. In the space of pair singlet and pair triplet, $\mathbf S_0\cdot\mathbf s_d$ has eigenvalues $S_0/2$ and $-(S_0+1)/2$, with sum $-1/2$ and product $-S_0(S_0+1)/4$. Its singlet element is zero, so its triplet element is $-1/2$ and its off-diagonal element is $\tfrac12\sqrt{S_0(S_0+1)}$ in size. The Pauli principle forbids the triplet to hop into $d^2$ or $h^2$. With $g=K\sqrt{S_0(S_0+1)}$, and in the order singlet, triplet, $d^2$, $h^2$,

$$
H=\begin{pmatrix}
NK/2&g&\sqrt2t&\sqrt2t\\
g&NK/2+K&0&0\\
\sqrt2t&0&U&0\\
\sqrt2t&0&0&U+NK
\end{pmatrix},
$$

and $D$ is minus the lowest eigenvalue.

At $t=0$ the upper-left block has trace $(N+1)K$ and determinant $\tfrac N2(\tfrac N2+1)K^2-g^2=0$. One eigenvalue is therefore zero, the free fragments. Its eigenvector has triplet-to-singlet weight ratio $N/(N+2)$, so the singlet weight is $w=(N+2)/(2N+2)$. For hopping too weak to disturb this state, with $t^2/U\ll(N+1)K$ and $|t|\ll U$, second-order perturbation theory gives

$$
D\approx 2wt^2\left(\frac1U+\frac1{U+NK}\right).
$$

For four spectators $w=0.6$. In a weak bond, exchange thus scales the bond energy down instead of subtracting a fixed amount, and the first-order bound, which can be negative, says little.

Both trends hold throughout the model. Changing the sign of $t$ only changes the phases of the ionic states, so the lowest energy is even in $t$. It is also concave, being the minimum of expectation values linear in $t$. It therefore cannot rise with $|t|$, and $D$ cannot fall. For exchange,

$$
\frac{\partial H}{\partial K}=N-\frac N2n_d-2\mathbf S_0\cdot\mathbf s_d .
$$

This is $N$ for an empty $d$ orbital and zero for a doubly occupied one. For one electron it is at least zero, because $2\mathbf S_0\cdot\mathbf s_d\le N/2$. Hence $D$ cannot rise with $K$ at fixed $t$ and $U$.

## Chromium and tungsten in numbers

The cations Cr⁺ and W⁺ in their d⁵ states have $n=5$ and $N=4$. Their orbitals come from restricted open-shell Hartree–Fock calculations in the def2-TZVP basis. Tungsten has an effective core potential that includes scalar relativity; chromium is treated without relativity.

The mean d radius is 0.70 Å for Cr⁺ and 1.06 Å for W⁺. Stretching an orbital by a factor $\lambda$ divides its Coulomb and exchange integrals by $\lambda$, because they contain $1/r_{12}$. The mean exchange integral indeed falls, from 0.717 to 0.549 eV. Pure stretching by $1.06/0.70=1.51$ would give 0.47 eV, so the 5d orbital is not simply an enlarged 3d orbital. The first-order loss $NK/2=2K$ is 1.43 eV for chromium and 1.10 eV for tungsten.

At the bond lengths found below, the overlap of the d orbital with hydrogen 1s is 0.18 for chromium and 0.28 for tungsten. The hopping was evaluated in the mean field of the superposed atomic densities, after removing the metal core from the 1s orbital. Averaged over the two spins, it is 3.34 and 4.60 eV, a ratio of 1.38 against 1.55 for the overlaps. With the hydrogen spin antiparallel to the metal spins, the field felt by one spin alone shifts each value by about 0.8 eV, up or down, but tungsten's stays larger for either spin.

A round $U=8$ eV is used for both metals. This leaves out the weaker Coulomb repulsion in the more extended 5d orbital, which would by itself favour tungsten. The chromium values then give

$$
B=\tfrac12\left[\sqrt{8^2+16(3.34)^2}-8\right]\approx3.79\ \text{eV},
$$

and the first-order bound is $3.79-1.43\approx2.35$ eV. Diagonalizing the matrix gives $D=2.86$ eV. Exchanging the parameters one at a time separates their effects:

| Hopping from | $K$ from | Model $D$ / eV |
|---|---|---|
| Cr | Cr | 2.86 |
| Cr | W | 3.01 |
| W | Cr | 4.95 |
| W | W | 5.15 |

At this $U$, the larger hopping alone adds 2.09 eV and the smaller exchange alone 0.15 eV. The latter is less than the first-order difference of 0.34 eV because recoupling recovers part of the loss.

## What the molecules add

The molecules were computed in quintet $\Sigma^+$ states, with one bonding pair and four unpaired d electrons, by CASSCF with six electrons in six orbitals. Other molecular states were not compared, so the bond energies below belong to these states. The bond length comes from a parabola through three energies, and the energy was recomputed there. The fitted bond lengths are 1.69 Å for CrH⁺ and 1.77 Å for WH⁺; with points 0.2 Å apart, anharmonicity can shift these values by a few hundredths of an ångström. Relative to the d⁵ cation and a hydrogen atom, the bond energies are 0.74 and 2.11 eV. Enlarging only the hydrogen basis to def2-TZVPP raises them by 0.014 and 0.006 eV, so the last digit depends on the basis. The model's values are far larger, so it supplies directions of change, not bond energies.

The reference state matters. In Hartree–Fock, d⁴s¹ lies 1.17 eV above d⁵ for Cr⁺ but 0.40 eV below it for W⁺; the s, p and d shells of the larger def2-QZVP basis give 1.14 and 0.41 eV. Scalar relativity, left out for chromium, would lower the 1.17 eV to about 0.9 eV. Relative to the lower state, WH⁺ is bound by $2.11-0.40=1.71$ eV, or 165 kJ/mol, against 0.74 eV, or 71 kJ/mol, for CrH⁺. The difference is 0.97 eV.

The metal does not bond through a pure d orbital. Fitting the bonding natural orbital by the atomic d, s and hydrogen 1s orbitals gives a metal hybrid $\chi$ with about 60% d character in both molecules. The share depends on the method: Mulliken and Löwdin population analyses of the same orbital put d at about 46 to 55% of the metal's s and d part. With the fitted hybrid, the bond energy can be divided as

$$
D=B_\chi-P_\chi-L_\chi .
$$

$P_\chi$ is the cost of moving one electron from $d$ to $\chi$ with all spins parallel, computed with frozen orbitals. $L_\chi$ is half the exchange between $\chi$ and the four spectators. $B_\chi$ is the remainder, which includes orbital interaction, Pauli repulsion and relaxation. From the d⁵ limit, in eV,

$$
\text{Cr: }2.87-1.08-1.04\approx0.74,\qquad
\text{W: }2.94+0.07-0.90=2.11 .
$$

From the lower limit, the promotion cost for tungsten becomes $-0.07+0.40=0.33$ eV. Of tungsten's advantage of 0.97 eV, about 0.75 eV is then lower promotion energy, 0.14 eV lower exchange loss and 0.08 eV a larger $B_\chi$. Part of the 0.75 eV may come from including relativity for tungsten only. The shares also depend on the fitted hybrid and on the use of frozen orbitals. Relaxing the cation's orbitals at the same 60% d share lowers the promotion cost by 0.30 eV for chromium but only 0.05 eV for tungsten, so counting relaxation under promotion reduces the 0.75 eV to about 0.50 eV, roughly half of the advantage.

The large overlap effect in the model does not reappear as a large gain in $B_\chi$. That term also contains Pauli repulsion and relaxation, and this division cannot separate them from the orbital interaction.

## Several bonds, and where the argument stops

A precursor usually has several ligands. Suppose $m$ of the $n$ d electrons enter separate covalent singlet pairs. Two d electrons keep exchange $-K$ if both remain spectators; otherwise their mean spin product is zero and they keep $-K/2$. To first order the total loss is

$$
L_m=\frac K2\left[\frac{n(n-1)}2-\frac{(n-m)(n-m-1)}2\right].
$$

For $m=1$ this returns $(n-1)K/2$. Five bonds from d⁵ cost $5K$, or 3.6 eV for chromium and 2.7 eV for tungsten with the free-ion integrals. The average per bond is $K$, half the cost of the first bond, and the fifth bond adds no loss.

For $n=1$ there is no exchange loss, so any third-row advantage must come from the hopping $t$, the ionic cost $U$ or effects outside the model, such as promotion. For a low-spin fragment this formula does not apply, and the exchange loss must be worked out afresh. The molecular values also omit scalar relativity for chromium, spin–orbit coupling, most dynamic correlation and a basis-superposition correction, so they are not experimental bond energies.

The difference of 0.97 eV found for this pair warns against transferring a chromium bond energy to tungsten without a separate calculation. The fragment state should be stated with every bond energy, since for WH⁺ that choice alone changes the value computed here by 0.40 eV.
